**Localized gap vibration at the free end of a diatomic chain**

A half-infinite chain with equal springs K and alternating masses m (light) and M (heavy) has one localized vibration, at ω² = K(1/m + 1/M), when the light atom is at the free end. Its amplitude is multiplied by −m/M per cell, and it lies in the gap 2K/M < ω² < 2K/m. The program diagonalizes long finite chains for four mass ratios and asserts the frequency, the number of gap modes, the displacement pattern, the energy share of the first pair and the weight of the end atom. It also asserts that chains with heavy atoms at both ends have no gap mode, and that short chains of whole pairs keep the same frequency. For two mass ratios it asserts that, with the end atom tied to a rigid wall, sampled contact springs below K keep the gap mode and sampled ones above K remove it. For an oxygen-terminated Hf–O model chain with K = 150 N/m, the output gives a mode at 51.63 meV in a gap from 20.94 to 69.94 meV. Further lines show how the mode shifts with a changed end bond, a contact to an electrode treated as a rigid wall, lateral coupling and long-range Coulomb forces. The effect of bond anharmonicity is estimated from an isolated Hf–O pair.

## Numerical check

```python
"""
Result under test: a semi-infinite diatomic chain with equal springs K and a
free end has one localized vibration, at omega^2 = K(1/m + 1/M), inside the gap
2K/M < omega^2 < 2K/m, when the light atom (mass m) is at the end. Its amplitude
is multiplied by -m/M per cell. With the heavy atom (mass M) at the end there
is no localized vibration.
Symbols: K spring constant, m light mass, M heavy mass, a cell length,
omega angular frequency. Tests use K = 1 and M = 1; the example uses SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from pyscf.data import elements


def alternating(first, second, count):
    values = np.full(count, float(first))
    values[1::2] = second
    return values


def chain_force(count, spring, first_bond=None, wall_start=0.0,
                wall_end=0.0, onsite=0.0):
    """Force-constant matrix assembled bond by bond."""
    bonds = np.full(count - 1, float(spring))
    if first_bond is not None:
        bonds[0] = first_bond
    force = np.eye(count) * onsite
    for i, k in enumerate(bonds):
        force[i, i] += k
        force[i + 1, i + 1] += k
        force[i, i + 1] -= k
        force[i + 1, i] -= k
    force[0, 0] += wall_start
    force[-1, -1] += wall_end
    return force


def modes(masses, force):
    """Squared frequencies and mass-weighted normalized eigenvectors."""
    scale = 1.0 / np.sqrt(masses)
    return eigh(force * np.outer(scale, scale))


def inside(values, low, high):
    margin = 1e-9 * (high - low)
    return np.where((values > low + margin) & (values < high - margin))[0]


# ---------- tests in reduced units ----------
worst_frequency = 0.0
worst_pattern = 0.0
for ratio in (0.1, 0.3, 0.5, 0.7):
    light, heavy = ratio, 1.0
    low, high = 2 / heavy, 2 / light
    top = 2 * (1 / light + 1 / heavy)
    predicted = 1 / light + 1 / heavy

    # band edges from the Bloch matrix
    branches = []
    for phase in np.linspace(-np.pi, np.pi, 201):
        off = -(1 + np.exp(-1j * phase)) / np.sqrt(light * heavy)
        bloch = np.array([[2 / light, off], [np.conj(off), 2 / heavy]])
        branches.append(np.linalg.eigvalsh(bloch))
    branches = np.array(branches)
    assert abs(branches[:, 0].max() - low) < 1e-10
    assert abs(branches[:, 1].min() - high) < 1e-10
    assert abs(branches[:, 1].max() - top) < 1e-10

    # light free end; the far end is clamped and must not matter
    count = 120
    masses = alternating(light, heavy, count)
    values, vectors = modes(masses, chain_force(count, 1.0, wall_end=1.0))
    found = inside(values, low, high)
    assert len(found) == 1
    assert values[-1] < top + 1e-10
    worst_frequency = max(worst_frequency,
                          abs(values[found[0]] / predicted - 1))
    weighted = vectors[:, found[0]]
    shift = weighted / np.sqrt(masses)
    shift = shift / shift[0]
    expected = np.array([(-ratio) ** ((n + 1) // 2) for n in range(12)])
    worst_pattern = max(worst_pattern, np.abs(shift[:12] - expected).max())
    assert abs(weighted[0] ** 2 - (1 - ratio)) < 1e-8

    # energy of the first pair: kinetic plus potential, equal time averages
    kinetic = masses * shift ** 2 * values[found[0]]
    stretch = np.diff(shift) ** 2
    total = kinetic.sum() + stretch.sum() + shift[-1] ** 2
    first_pair = kinetic[:2].sum() + stretch[0]
    assert abs(first_pair / total - (1 - ratio ** 2)) < 1e-8
    assert abs(stretch[1]) < 1e-12
    assert abs(masses[0] * shift[0] + masses[1] * shift[1]) < 1e-8

    # heavy atoms at both free ends: no mode in the gap or above the bands
    masses = alternating(heavy, light, 121)
    values, _ = modes(masses, chain_force(121, 1.0))
    assert len(inside(values, low, high)) == 0
    assert values[-1] < top + 1e-10

    # short chains made of whole pairs keep exactly the same frequency
    for short in (2, 4, 6):
        values, _ = modes(alternating(light, heavy, short),
                          chain_force(short, 1.0))
        assert np.abs(values - predicted).min() < 1e-10
assert worst_frequency < 1e-9
assert worst_pattern < 1e-8

# contact spring to a rigid wall: weaker than K keeps the gap mode, stronger
# than K removes it
for ratio in (0.09, 0.4):
    masses = alternating(ratio, 1.0, 400)
    for contact, expected_count in ((0.3, 1), (0.6, 1), (0.9, 1),
                                    (1.1, 0), (1.5, 0)):
        values, _ = modes(masses, chain_force(400, 1.0, wall_start=contact))
        assert len(inside(values, 2.0, 2 / ratio)) == expected_count

# ---------- worked example: oxygen-terminated Hf-O chain ----------
assert elements.ELEMENTS[8] == "O" and elements.ELEMENTS[72] == "Hf"
mass_o_u, mass_hf_u = elements.MASSES[8], elements.MASSES[72]
m = mass_o_u * const.atomic_mass
M = mass_hf_u * const.atomic_mass
K = 150.0
bond = 0.21e-9
cell = 2 * bond
temperature = 300.0
ratio = m / M
reduced = m * M / (m + M)


def mev(omega_squared):
    return const.hbar * np.sqrt(omega_squared) / const.e * 1e3


omega = np.sqrt(K / reduced)
energy = mev(omega ** 2)
wavenumber = omega / (2 * np.pi * const.c) / 100
decay = cell / np.log(M / m)
count = 80
masses = alternating(m, M, count)
values, vectors = modes(masses, chain_force(count, K))
gap_index = inside(values, 2 * K / M, 2 * K / m)
assert len(gap_index) == 1
numerical = mev(values[gap_index[0]])
assert abs(numerical / energy - 1) < 1e-9
end_weight = vectors[0, gap_index[0]] ** 2
thermal = const.hbar * omega / (const.k * temperature)
occupation = 1 / np.expm1(thermal)
rms = np.sqrt(const.hbar / (2 * m * omega) * end_weight
              * (2 * occupation + 1))

print("Test: largest relative error of omega^2 =", f"{worst_frequency:.1e}")
print("Test: largest displacement error =", f"{worst_pattern:.1e}")
print(f"Oxygen mass m = {mass_o_u:.3f} u")
print(f"Hafnium mass M = {mass_hf_u:.2f} u")
print(f"Reduced mass = {reduced / const.atomic_mass:.3f} u")
print(f"Spring constant K = {K:.0f} N/m")
print(f"Bond length = {bond * 1e9:.2f} nm")
print(f"Cell length a = {cell * 1e9:.2f} nm")
print(f"Lower gap edge = {mev(2 * K / M):.2f} meV")
print(f"Upper gap edge = {mev(2 * K / m):.2f} meV")
print(f"Top of optical band = {mev(2 * K / reduced):.2f} meV")
print(f"Surface mode, formula = {energy:.2f} meV")
print(f"Surface mode, 80-atom chain = {numerical:.2f} meV")
print(f"Surface mode, converted = {wavenumber:.1f} cm^-1")
print(f"Amplitude factor per cell = {-ratio:.4f}")
print(f"Amplitude decay length = {decay * 1e9:.3f} nm")
print(f"Energy in first pair = {100 * (1 - ratio ** 2):.2f} %")
print(f"End-atom weight in mode = {end_weight:.4f}")
print(f"Temperature = {temperature:.0f} K")
print(f"Mean thermal quantum number = {occupation:.3f}")
print(f"RMS end-atom motion from this mode = {rms * 1e9:.5f} nm")

# splitting of the two end modes when both ends are oxygen
for short in (5, 9):
    values, _ = modes(alternating(m, M, short), chain_force(short, K))
    pair = inside(values, 2 * K / M, 2 * K / m)
    assert len(pair) == 2
    split = mev(values[pair[1]]) - mev(values[pair[0]])
    print(f"End-mode splitting, {short} atoms = {split:.5f} meV")


def end_mode(force):
    """Energy and end weight of the mode with most motion of atom 0."""
    squares, states = modes(masses, force)
    index = np.argmax(states[0] ** 2)
    return mev(squares[index]), states[0, index] ** 2


# neglected effect: end bond softer or stiffer than the others
for factor in (0.8, 1.2):
    value, _ = end_mode(chain_force(count, K, first_bond=factor * K))
    print(f"Mode with end bond {factor:.1f} K = {value:.2f} meV")

# neglected effect: bonding of the end atom to an electrode, modelled as a
# rigid wall; the electrode's own vibrations are left out
for factor in (0.2, 0.5):
    value, _ = end_mode(chain_force(count, K, wall_start=factor * K))
    print(f"Mode with contact spring {factor:.1f} K = {value:.2f} meV")

# neglected effect: shear springs to four like neighbours in parallel chains;
# neighbours moving in antiphase give each atom a restoring constant 8 k
shear = 0.05 * K
value, _ = end_mode(chain_force(count, K, onsite=8 * shear))
print(f"Lateral shear spring = {shear:.1f} N/m")
print(f"Mode with lateral antiphase motion = {value:.2f} meV")

# neglected effect: Coulomb forces beyond nearest neighbours
epsilon_inf = 4.5
print(f"Electronic dielectric constant = {epsilon_inf:.1f}")
for charge in (2.5, 5.0):
    open_force = chain_force(count, K)
    ring_force = chain_force(count, K)
    ring_force[0, 0] += K
    ring_force[-1, -1] += K
    ring_force[0, -1] -= K
    ring_force[-1, 0] -= K
    for distance in range(2, 21):
        sign = 1 if distance % 2 == 0 else -1
        k = (sign * 2 * (charge * const.e) ** 2
             / (4 * np.pi * const.epsilon_0 * epsilon_inf
                * (distance * bond) ** 3))
        if distance == 2:
            second_neighbour = k
        for i in range(count):
            j = (i + distance) % count
            targets = [ring_force]
            if i + distance < count:
                targets.append(open_force)
            for matrix in targets:
                matrix[i, i] += k
                matrix[j, j] += k
                matrix[i, j] -= k
                matrix[j, i] -= k
    bulk, _ = modes(masses, ring_force)
    value, weight = end_mode(open_force)
    label = f"Charge {charge:.1f} e:"
    print(label, f"second-neighbour spring = {second_neighbour:.2f} N/m")
    print(label, f"lower gap edge = {mev(bulk[count // 2 - 1]):.2f} meV")
    print(label, f"upper gap edge = {mev(bulk[count // 2]):.2f} meV")
    print(label, f"end mode = {value:.2f} meV")
    print(label, f"end-atom weight = {weight:.4f}")

# neglected effect: anharmonic bond, sized with a Morse pair of the same K
steepness = 15e9
depth = K / (2 * steepness ** 2)
grid = np.linspace(-0.06e-9, 0.10e-9, 3000)
step = grid[1] - grid[0]
hop = const.hbar ** 2 / (2 * reduced * step ** 2)


def first_quantum(potential):
    # energies in units of the hopping constant keep the solver well scaled
    levels = eigh_tridiagonal(2 + potential / hop,
                              -np.ones(len(grid) - 1),
                              eigvals_only=True, select="i",
                              select_range=(0, 1))
    return (levels[1] - levels[0]) * hop / const.e * 1e3


harmonic = first_quantum(0.5 * K * grid ** 2)
morse = first_quantum(depth * (1 - np.exp(-steepness * grid)) ** 2)
assert abs(harmonic / energy - 1) < 1e-4
print(f"Morse steepness = {steepness * 1e-9:.0f} nm^-1")
print(f"Morse depth = {depth / const.e:.2f} eV")
print(f"Anharmonic shift of first quantum = {morse - harmonic:.2f} meV")

print("PASS")
```

Printed output:

```
Test: largest relative error of omega^2 = 1.1e-15
Test: largest displacement error = 1.7e-15
Oxygen mass m = 15.999 u
Hafnium mass M = 178.49 u
Reduced mass = 14.683 u
Spring constant K = 150 N/m
Bond length = 0.21 nm
Cell length a = 0.42 nm
Lower gap edge = 20.94 meV
Upper gap edge = 69.94 meV
Top of optical band = 73.01 meV
Surface mode, formula = 51.63 meV
Surface mode, 80-atom chain = 51.63 meV
Surface mode, converted = 416.4 cm^-1
Amplitude factor per cell = -0.0896
Amplitude decay length = 0.174 nm
Energy in first pair = 99.20 %
End-atom weight in mode = 0.9104
Temperature = 300 K
Mean thermal quantum number = 0.157
RMS end-atom motion from this mode = 0.00550 nm
End-mode splitting, 5 atoms = 0.37767 meV
End-mode splitting, 9 atoms = 0.00303 meV
Mode with end bond 0.8 K = 46.22 meV
Mode with end bond 1.2 K = 56.51 meV
Mode with contact spring 0.2 K = 55.83 meV
Mode with contact spring 0.5 K = 61.73 meV
Lateral shear spring = 7.5 N/m
Mode with lateral antiphase motion = 59.90 meV
Electronic dielectric constant = 4.5
Charge 2.5 e: second-neighbour spring = 8.65 N/m
Charge 2.5 e: lower gap edge = 21.94 meV
Charge 2.5 e: upper gap edge = 72.15 meV
Charge 2.5 e: end mode = 52.77 meV
Charge 2.5 e: end-atom weight = 0.9143
Charge 5.0 e: second-neighbour spring = 34.60 N/m
Charge 5.0 e: lower gap edge = 24.69 meV
Charge 5.0 e: upper gap edge = 69.48 meV
Charge 5.0 e: end mode = 55.22 meV
Charge 5.0 e: end-atom weight = 0.8932
Morse steepness = 15 nm^-1
Morse depth = 2.08 eV
Anharmonic shift of first quantum = -0.64 meV
PASS
```
